# Gate-Voltage Stretch-Out from Interface Traps in a Thin-Oxide MOS Capacitor

## Problem

A metal-gate MOS capacitor has a 2 nm oxide and a p-type semiconductor. Interface traps are spread uniformly over the semiconductor gap with density $D_{it}=10^{12}$ per eV per cm². The gate voltage is swept slowly, so that the surface potential $\psi_s$ rises by 0.4 V and the electron energies at the surface move by 0.4 eV relative to the Fermi level.

How much more gate voltage does this sweep need than the same sweep in a device without traps? This extra voltage is called the stretch-out.

**Data.** The oxide has relative permittivity 3.9, the usual value for silicon dioxide. To place the sweep within the gap, use a model semiconductor with gap 1.10 eV, relative permittivity 12, acceptor doping $N_A=10^{17}$ cm⁻³ and intrinsic density $n_i=10^{10}$ cm⁻³ at 300 K. Its intrinsic level lies at midgap. The sweep runs from $\psi_s=0.2$ V to $\psi_s=0.6$ V.

**Conventions.** $\psi_s$ is the potential at the semiconductor surface relative to the neutral bulk, positive when the bands bend downward. Charges $Q$ are per unit area, and $q>0$ is the elementary charge. Energies are in eV and potentials in V, so an electron energy shift and the potential difference causing it have the same numerical size. The gate voltage $V$ is counted from the flat-band voltage of the trap-free device, which absorbs the work-function difference and any constant fixed charge.

## Hints

1. Compare the two devices at equal surface potential, not at equal gate voltage. Which charges are then the same in both?
2. Apply Gauss's law to a box that starts inside the oxide and ends in the neutral bulk. This links the oxide voltage to all the charge below the oxide.
3. A donor trap is positive when empty and neutral when filled. An acceptor trap is neutral when empty and negative when filled. By how much does the charge of each change when it captures one electron?
4. The Fermi level is flat through the semiconductor, while the band edges and the traps at the surface move with $\psi_s$. Find how many traps cross the Fermi level.
5. The Fermi function is a step of finite width. Check that this step stays inside the gap at both ends of the sweep.

## Solution

### The gate voltage at a given surface potential

Take the oxide itself to be free of charge, so that its field is uniform. The oxide voltage is $V-\psi_s$, and the displacement pointing from gate to semiconductor is

$$
D_{ox}=\varepsilon_{ox}\frac{V-\psi_s}{t_{ox}}=C_{ox}(V-\psi_s),\qquad C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}} .
$$

Now draw a box with one face in the oxide and the other deep in the bulk, where the field vanishes. The outward normal of the oxide face points toward the gate, against $D_{ox}$, so the outward flux per area is $-D_{ox}$. The box contains the semiconductor charge $Q_s$ and the trap charge $Q_{it}$. Gauss's law gives

$$
-C_{ox}(V-\psi_s)=Q_s+Q_{it}.
$$

Dividing by $-C_{ox}$ and adding $\psi_s$ to both sides,

$$
V=\psi_s-\frac{Q_s(\psi_s)+Q_{it}(\psi_s)}{C_{ox}} .
$$

The minus sign means that negative charge under the oxide must be balanced by positive charge on the gate, which requires a higher gate voltage.

The trap-free device obeys the same relation with $Q_{it}=0$. The semiconductor charge depends on $\psi_s$ alone, because $\psi_s$ fixes the solution of the Poisson equation between surface and bulk. At equal $\psi_s$, both $\psi_s$ and $Q_s$ therefore cancel in the difference:

$$
V-V_{\text{no traps}}=-\frac{Q_{it}(\psi_s)}{C_{ox}} .
$$

The stretch-out is the change of this difference between the ends of the sweep,

$$
\Delta V_{\text{stretch}}=-\frac{\Delta Q_{it}}{C_{ox}} .
$$

A constant part of $Q_{it}$ shifts the curve along the voltage axis but does not stretch it.

### The charge in the traps

Measure energies from midgap at the surface, so that the band edges are $E_v=-0.55$ eV and $E_c=0.55$ eV. Let traps below a neutrality level $E_0$ be donors and those above it acceptors. If $f(E)$ is the probability that a trap is filled, a donor carries the mean charge $+q(1-f)$ and an acceptor $-qf$. Hence

$$
Q_{it}=qD_{it}\int_{E_v}^{E_0}(1-f)\,dE-qD_{it}\int_{E_0}^{E_c}f\,dE .
$$

The "1" in the first integral contributes $E_0-E_v$. The two remaining integrals of $f$ carry the same sign and join into one:

$$
Q_{it}=qD_{it}(E_0-E_v)-qD_{it}\,w,\qquad w=\int_{E_v}^{E_c}f(E)\,dE .
$$

The filled width $w$ is the energy range that would hold the same number of electrons if completely filled. Capturing one electron changes the charge by $-q$ for either type of trap, which is why the type enters only the constant term. Thus

$$
\Delta V_{\text{stretch}}=\frac{qD_{it}\,\Delta w}{C_{ox}} .
$$

### How the filled width follows the surface potential

The sweep is slow enough for the traps to stay in equilibrium with the semiconductor. With degeneracy factors set to one,

$$
f(E)=\frac{1}{1+e^{(E-E_s)/kT}},
$$

where $E_s$ is the Fermi level measured from midgap at the surface. In the bulk the hole density is $p=n_i e^{-E_F/kT}$, with $E_F$ measured from midgap there. Setting $p=N_A$ gives $E_F=-\phi_F$, with

$$
\phi_F=kT\ln\frac{N_A}{n_i}=0.02585\times\ln 10^{7}=0.4167 .
$$

A positive $\psi_s$ lowers midgap at the surface by the same number of eV, while the Fermi level stays flat. Measured from the local midgap, the Fermi level therefore rises:

$$
E_s=\psi_s-\phi_F,\qquad \Delta E_s=\Delta\psi_s .
$$

To integrate $f$, multiply numerator and denominator by $e^{-(E-E_s)/kT}$:

$$
w=\int_{E_v}^{E_c}\frac{e^{-(E-E_s)/kT}}{1+e^{-(E-E_s)/kT}}\,dE
=\Bigl[-kT\ln\bigl(1+e^{-(E-E_s)/kT}\bigr)\Bigr]_{E_v}^{E_c}.
$$

Inserting the limits gives

$$
w=kT\ln\frac{1+e^{(E_s-E_v)/kT}}{1+e^{(E_s-E_c)/kT}} .
$$

Taking the factor $e^{(E_s-E_v)/kT}$ out of the numerator separates the sharp-step result from its thermal corrections:

$$
w=E_s-E_v+kT\ln\bigl(1+e^{-(E_s-E_v)/kT}\bigr)-kT\ln\bigl(1+e^{-(E_c-E_s)/kT}\bigr).
$$

If the Fermi level is several $kT$ from both edges, both logarithms are exponentially small. Then $\Delta w\simeq\Delta E_s=\Delta\psi_s$, and

$$
\boxed{\Delta V_{\text{stretch}}\simeq\frac{qD_{it}\,\Delta\psi_s}{C_{ox}}}
$$

The condition can be checked for the present sweep. The surface Fermi level moves from $-0.2167$ eV to $0.1833$ eV. It starts 0.3333 eV above the valence edge and ends 0.3667 eV below the conduction edge.

During an upward sweep the first logarithm falls and the second grows, so both make $\Delta w$ smaller than $\Delta\psi_s$. The loss is less than the first term at the start plus the second at the end. Since $\ln(1+x)<x$ for $x>0$,

$$
\Delta\psi_s-\Delta w<0.02585\left(e^{-0.3333/0.02585}+e^{-0.3667/0.02585}\right)\ \text{eV}<10^{-7}\ \text{eV}.
$$

This is negligible beside 0.4 eV.

### Numbers

The oxide capacitance is

$$
C_{ox}=\frac{3.9\times 8.854\times10^{-14}\ \text{F/cm}}{2\times10^{-7}\ \text{cm}}=1.727\ \mu\text{F/cm}^2 .
$$

The number of traps filled during the sweep is

$$
D_{it}\,\Delta\psi_s=10^{12}\times0.4=4\times10^{11}\ \text{cm}^{-2}.
$$

Multiplying by $q=1.6022\times10^{-19}$ C gives a charge of magnitude 64.09 nC/cm², so

$$
\Delta V_{\text{stretch}}=\frac{64.09\times10^{-9}\ \text{C/cm}^2}{1.727\times10^{-6}\ \text{F/cm}^2}\simeq 37\ \text{mV}.
$$

An equivalent route uses the trap capacitance $C_{it}=-dQ_{it}/d\psi_s=qD_{it}=0.1602$ µF/cm². There is one factor of $q$ because $D_{it}$ is counted per eV; for a density per joule the expression would be $q^2D_{it}$. The ratio $C_{it}/C_{ox}=0.0928$ says that each volt of surface potential costs an additional 92.8 mV at the gate, and 0.4 V costs 37.1 mV.

### Reading the result

The stretch-out is one part of the gate sweep. A numerical solution of the Poisson equation through oxide and semiconductor gives a trap-free sweep of 436.4 mV. Of this, 400 mV is the change of $\psi_s$ itself, and 36.4 mV is the extra oxide voltage that balances the change of semiconductor charge. With traps the sweep is 473.5 mV. The traps thus lengthen it by 8.5 % relative to the trap-free sweep, and in this example they load the oxide about as much as the semiconductor charge does.

In that calculation the trap charge comes from a numerical sum over Fermi occupations, and the gate voltages are found by searching for the prescribed surface potentials. The resulting stretch-out, 37.118 mV, was tested against the boxed formula and agrees within $10^{-4}$ mV. This checks the algebra within the model; it does not make the model accurate to that many digits. The values are in the numerical output below.

The two voltage curves also cross. With the neutrality level at midgap, $E_0=0$, the trap charge well inside the gap is

$$
Q_{it}\simeq qD_{it}(0-E_v)-qD_{it}(E_s-E_v)=-qD_{it}E_s .
$$

At the start $E_s$ is negative, the traps are positively charged, and the required gate voltage is lower than without traps: 224.5 mV instead of 244.6 mV. At the end the traps are negative, and 698.0 mV is needed instead of 681.0 mV. The differences, $-20.1$ mV and $+17.0$ mV, together make the 37.1 mV of stretch-out. The crossing lies at $E_s=0$, that is, at $\psi_s=\phi_F$.

### What the sweep rate does

If the sweep is too fast for any trap to change its occupation, $Q_{it}$ is constant and the stretch-out vanishes. An intermediate case is a slow gate sweep that the traps follow, with a small ac signal on top that they do not follow. Define $C_s=-dQ_s/d\psi_s$ at the ac frequency. For the ac signal $\delta Q_{it}=0$, so the gate-voltage relation gives

$$
\delta V=\left(1+\frac{C_s}{C_{ox}}\right)\delta\psi_s .
$$

The ac charge on the gate is $-\delta Q_s=C_s\,\delta\psi_s$. The measured capacitance is their ratio,

$$
C=\frac{C_s\,\delta\psi_s}{\delta V}=\frac{C_sC_{ox}}{C_{ox}+C_s}.
$$

At a given $\psi_s$ this is the capacitance of the trap-free device. The traps leave the height of each point unchanged and move it along the voltage axis. The capacitance curve is therefore stretched, which gives the effect its name.

### Scaling and limits of the formula

Because $1/C_{ox}=t_{ox}/\varepsilon_{ox}$, the stretch-out is proportional to the oxide thickness. The same traps under a 20 nm oxide of the same permittivity would give 371 mV. A thin oxide hides traps from this measurement, since little voltage is needed across it to balance their charge.

If $D_{it}$ varies with energy, but only slightly over a few $kT$, the Fermi function may be treated as a sharp step. The product $D_{it}\Delta\psi_s$ then becomes the integral of $D_{it}(E)$ over the energies swept. A total stretch-out by itself determines the number of traps crossed, not their distribution.

The formula relies on the metal gate. A semiconductor gate can deplete, which adds a voltage drop dependent on the gate charge, and then $C_{ox}$ alone no longer converts trap charge into gate voltage. One omission deserves attention at 2 nm: leakage through the oxide can drive the interface out of equilibrium, and then the trap occupation need not follow the Fermi function used here.

## Variation 1: every trap is an acceptor

*Keep the density and the sweep, but make all traps acceptors. What happens to the gate voltages and to the stretch-out?*

Acceptors throughout the gap correspond to $E_0=E_v$. The constant term in the trap charge disappears, leaving

$$
Q_{it}^{\text{acc}}=-qD_{it}\,w .
$$

In the original problem $E_0=0$, so the constant was $qD_{it}(0-E_v)=qD_{it}\times0.55$ eV. At every $\psi_s$ the charge is now more negative by this amount. The gate voltage is higher by

$$
\frac{qD_{it}\times0.55}{C_{ox}}=0.0928\times0.55\ \text{V}=51.0\ \text{mV}.
$$

The start of the sweep moves from 224.5 mV to 275.5 mV. Since the end moves by the same amount, the stretch-out remains 37.1 mV. The numerical Poisson solution was tested on both statements, the rigid shift and the unchanged stretch-out.

A fixed interface charge $Q_f$ also causes a rigid shift, $-Q_f/C_{ox}$. The position of a curve therefore cannot separate fixed charge from the constant part of the trap charge. The stretch-out is free of this ambiguity as long as the other charge really stays fixed during the sweep.

## Variation 2: a sweep that starts near the valence band

*Return to the neutrality level at midgap and sweep from $\psi_s=-0.1$ V to $0.3$ V. Is the stretch-out still 37.1 mV?*

The surface Fermi level starts at $-0.1-0.4167=-0.5167$ eV, which is 0.0333 eV above the valence edge. This is little more than one $kT$, so the thermal correction at the start must be kept:

$$
kT\ln\bigl(1+e^{-0.0333/0.02585}\bigr)\simeq0.02585\times0.243=0.0063\ \text{eV}.
$$

At the end the Fermi level is 0.4333 eV above the valence edge, and this correction has become negligible. The conduction-edge correction is negligible throughout. The filled width therefore changes by

$$
\Delta w=0.4-0.0063=0.3937\ \text{eV},
$$

and the stretch-out is

$$
\Delta V_{\text{stretch}}=0.0928\times0.3937\ \text{V}=36.5\ \text{mV}.
$$

This is 1.6 % below the simple formula, relative to that formula's value. The numerical Poisson solution was tested against the expression with $\Delta w$ for this sweep too, and agrees within $10^{-4}$ mV.

The reason for the loss appears on differentiating the closed form of $w$:

$$
\frac{dw}{dE_s}=\frac{1}{1+e^{(E_v-E_s)/kT}}-\frac{1}{1+e^{(E_c-E_s)/kT}}=f(E_v)-f(E_c).
$$

This is the fraction of the Fermi step that lies between the band edges. At the start $f(E_v)\simeq0.78$ and $f(E_c)\simeq0$. The traps then fill at 78 % of the full rate, because the rest of the step lies below $E_v$, where the model has no traps. The rate approaches one as the Fermi level moves into the gap.

The same expression gives the opposite limit. When the Fermi level goes from far below $E_v$ to far above $E_c$, $w$ rises from zero to the full gap of 1.10 eV. The stretch-out of this trap distribution then saturates at $0.0928\times1.10$ V $=102$ mV, however far $\psi_s$ is swept.

Near the valence edge the exponential law used for the hole density is itself approximate. That affects the calculated gate voltages through $Q_s$, but not the stretch-out at given $\psi_s$, because $Q_s$ cancels between the two devices.

## Calculated quantities

```
Trap density D_it: 1.0e+12 per eV per cm^2
Oxide thickness: 2.0 nm
Oxide relative permittivity: 3.9
Semiconductor relative permittivity: 12.0
Gap: 1.10 eV
Acceptor doping: 1.0e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Temperature: 300 K
kT: 0.02585 eV
Bulk Fermi potential phi_F: 0.4167 V
Oxide capacitance C_ox: 1.7266 uF/cm^2
Trap capacitance C_it: 0.1602 uF/cm^2
Ratio C_it/C_ox: 0.09280
Main sweep of psi_s: 0.2 to 0.6 V
Surface Fermi level from midgap, start: -0.2167 eV
Surface Fermi level from midgap, end: 0.1833 eV
Traps filled in sweep: 4.00e+11 cm^-2
Trap charge magnitude: 64.087 nC/cm^2
Stretch-out, formula: 37.118 mV
Stretch-out, Poisson: 37.118 mV
Gate voltage without traps, start: 244.60 mV
Gate voltage without traps, end: 680.98 mV
Gate voltage with traps, start: 224.49 mV
Gate voltage with traps, end: 697.99 mV
Gate sweep without traps: 436.38 mV
Gate sweep with traps: 473.50 mV
Semiconductor-charge part: 36.38 mV
All-acceptor stretch-out: 37.118 mV
All-acceptor rigid shift: 51.038 mV
Edge sweep of psi_s: -0.1 to 0.3 V
Edge sweep, start above E_v: 0.0333 eV
Edge sweep, filled width: 0.39371 eV
Edge sweep, stretch-out: 36.534 mV
Edge sweep, shortfall from simple rule: 1.57 %
```
